Capacitance of a Tetragonal Zirconia Film with a Tilted c Axis

**Problem**

A tetragonal zirconia film of thickness t fills the gap between two flat metal plates of area A. Its relative permittivity is 20 along the tetragonal axis c and 48 in every direction perpendicular to c. The film is a single orientation throughout, with c tilted by 45° from the film normal. The plates are ideal conductors, much wider than t. The capacitance C is measured and turned into a permittivity by the usual rule

k = C t / (ε₀ A).

What is k?

The response is taken as linear and static: the measuring frequency lies far below the phonon frequencies, so ions and electrons both follow the field. The larger value, 48, reflects a soft polar phonon in which the ions move perpendicular to c. A mode with a weak restoring force gives a large displacement per unit field, and so a large permittivity in its own direction.

Let z be the film normal, pointing from the lower plate (z = 0, potential V) to the upper plate (z = t, potential 0). Let x be the in-plane direction towards which c leans. For a general tilt θ,

c = (sin θ, 0, cos θ).

**A tempting solution**

The free charge sits on the plates, with density σ on the lower one. Gauss's law gives a displacement of size σ, and since the plates are flat, the displacement points along the normal:

D = (0, 0, σ).

Resolve D along c and along the perpendicular direction a = (cos θ, 0, −sin θ):

D_c = σ cos θ, D_a = −σ sin θ.

Divide each component by its own permittivity:

E_c = σ cos θ / (20 ε₀), E_a = −σ sin θ / (48 ε₀).

The normal field is E_z = E_c c_z + E_a a_z = E_c cos θ − E_a sin θ. Since E_a is itself negative, both terms are positive:

E_z = (σ/ε₀) (cos²θ/20 + sin²θ/48).

The voltage is V = E_z t and the charge is σA. Therefore

k = σ t / (ε₀ V) = 1 / (cos²θ/20 + sin²θ/48).

At 45° both squares are 1/2, and k = 2/(1/20 + 1/48) = 28.24.

**The fault**

The algebra is sound; the assumed direction of D is not. Gauss's law applied to a flat box across the metal surface fixes the normal component, D_z = σ. It says nothing about D_x. In an isotropic film D is parallel to E, so a normal E brings a normal D with it. Here the two vectors need not be parallel, and one must ask which of them the plates hold along the normal.

The tempting solution itself shows the contradiction. Its lateral field is

E_x = E_c sin θ + E_a cos θ = (σ/ε₀) sin θ cos θ (1/20 − 1/48).

At 45° the ratio of lateral to normal field is

E_x/E_z = (1/20 − 1/48)/(1/20 + 1/48) = (48 − 20)/(48 + 20) = 14/34.

The potential just inside the film would then change along each plate: over a lateral distance t it would change by 14/34 of the applied voltage. But a plate is an equipotential, and the tangential component of E is continuous across its surface. The lateral field next to the metal must be zero.

**The right solution**

*The tensor.* A field along c is multiplied by 20 and a field perpendicular to c by 48. Both statements are contained in

ε = 48 I + (20 − 48) c cᵀ,

since ε c = 48 c − 28 c = 20 c, while a vector perpendicular to c is multiplied by 48. The components needed are

ε_zz = 48 − 28 cos²θ = 20 cos²θ + 48 sin²θ,
ε_xx = 48 − 28 sin²θ,
ε_xz = −28 sin θ cos θ.

At 45° these are ε_zz = 34, ε_xx = 34 and ε_xz = −14.

*The field.* Away from the edges, neither the film nor the plates distinguish one lateral position from another, so the potential φ depends on z alone. Then

E = −∇φ = (0, 0, −dφ/dz).

There is no free charge inside the film, so div D = 0. Since nothing varies with x or y, this reduces to dD_z/dz = 0, or

ε₀ ε_zz d²φ/dz² = 0.

With φ = V at z = 0 and φ = 0 at z = t, the solution is φ = V(1 − z/t), and

E = (0, 0, V/t).

*The charge.* The lower plate carries

σ = D_z = ε₀ ε_zz V/t,

because E has no other component for ε to act on. With C = σA/V,

k(θ) = ε_zz = 20 cos²θ + 48 sin²θ,

k(45°) = 20/2 + 48/2 = **34**.

A numerical solution of div(ε∇φ) = 0 for a laterally periodic film also gives 34.0000. A periodic potential cannot carry a mean lateral field, so the direction of E needs a freer test: a block eight times as wide as it is thick, with insulated sides. In the middle of that block the computed field is again normal to the plates.

*The lateral displacement.* It does not vanish:

D_x = ε₀ ε_xz V/t = −14 ε₀ V/t.

D leans from the normal by arctan(14/34) = 22.4°, away from c and towards the softer direction. Away from the edges, this component runs parallel to the plates and ends no flux on them. It stores no energy either, because the energy density is ½ E·D = ½ E_z D_z when E_x = 0. The lateral polarization is uniform there, so it leaves no bound charge inside that part of the film. At an insulated side D_x must vanish, so near the sides the lateral flux turns and begins or ends on the plates.

**Limits and the size of the error**

At θ = 0 the result is 20 and at θ = 90° it is 48, as it must be when the field lies along a principal direction. The tempting formula is also right at these two angles, because ε_xz vanishes there and D is parallel to E. To compare the two at other angles, impose D_x = 0:

ε_xx E_x + ε_xz E_z = 0, so E_x = −(ε_xz/ε_xx) E_z.

Then D_z = ε₀(ε_xz E_x + ε_zz E_z) gives

k(D_x = 0) = ε_zz − ε_xz²/ε_xx.

At 45° this is 34 − 196/34 = 28.24 again. The subtracted term cannot be negative, so the tempting formula never exceeds the right one. Here it is low by 17 % of the right value.

A tilt of 45° is not the same as random orientation. For directions of c spread evenly over a sphere, the mean of cos²θ is 1/3, and the mean of ε_zz is (20 + 2 × 48)/3 = 38.67. More directions lie near the film plane than near the normal.

**When the azimuth varies**

The word "single" in the problem matters. Suppose that every grain has c at 45° from the normal, but that the in-plane direction of the lean differs from grain to grain. Then ε_zz is still 34 everywhere, yet k may be lower. Two energy arguments bound it, for a film whose sides are insulated (no normal D).

First, fix V. Let φ be the true potential and φ + δ a trial potential, with δ = 0 on the plates. The energy of the trial field exceeds the true energy by a positive term quadratic in ∇δ, plus the cross term

−∫ ∇δ·D dv = −∮ δ D·dS + ∫ δ div D dv = 0.

The surface term vanishes on the plates because δ = 0, and on the sides because the normal component of D is zero. So the true energy ½CV² is the least. The trial field E = (0, 0, V/t) has energy ½ε₀·34·(V/t)²·At, hence k ≤ 34.

Second, fix the plate charge Q. Let D + d be a trial displacement with div d = 0, no normal d on the sides and no net flux of d through either plate. The cross term is now

∫ E·d dv = −∫ ∇φ·d dv = −∮ φ d·dS = 0,

since φ is constant on each plate. The true energy Q²/(2C) is again the least. The trial displacement (0, 0, Q/A) has energy

(Q²/(2ε₀A²)) (ε⁻¹)_zz At, with (ε⁻¹)_zz = cos²θ/20 + sin²θ/48 = 1/28.24,

whatever the azimuth. Hence k ≥ 28.24. Together,

28.24 ≤ k ≤ 34.

The number from the tempting solution is thus a lower bound for such a mosaic.

*Mirror columns.* Let columns of width W, long in y, have tilts that alternate between +45° and −45°. Reflection in a column wall maps the film and the plates onto themselves, so φ is even about the wall and D_x is odd. But D_x is also continuous across the wall, which carries no free charge. It must therefore be zero there, and each column behaves as an insulated block of width W. If W is much smaller than t, the field far from the plates hardly varies with z, so div D = 0 makes D_x constant across the column. Being zero at the walls, it is zero throughout, and k approaches 28.24. If W is much larger than t, the plates control most of the column and k approaches 34.

*Equal width and thickness.* One intermediate case can be solved in closed form. In the xz plane, write D/ε₀ = J∇ψ, where

J = [[0, 1], [−1, 0]], so D/ε₀ = (∂ψ/∂z, −∂ψ/∂x).

This form satisfies div D = 0. From D/ε₀ = −ε∇φ follows ∇φ = −ε⁻¹J∇ψ. For a symmetric 2×2 tensor, direct multiplication gives Jε⁻¹J = −ε/det ε. Applying J to both sides,

J∇φ = ε∇ψ/det ε.

The left side has zero divergence, so div(ε∇ψ) = 0: ψ obeys the same equation as φ. On the insulated sides D_x = 0, so ψ is constant there. On the plates ∂φ/∂x = 0, so the z component of ε∇ψ vanishes. The roles of plates and sides are exchanged.

Now compare fluxes. The flux of D/ε₀ between the plates, per unit length in y, is k(W/t)·V·W/t in size, and this is the difference of ψ between the sides. The flux of ε∇ψ between the sides is det ε times the integral of ∂φ/∂z over the thickness, or V det ε in size. The exchanged block has gap W and width t. At 45°, swapping x and z leaves ε unchanged, so its permittivity is k(t/W). Its flux is therefore

k(t/W) · [k(W/t) V W/t] · t/W = V det ε,

which gives

k(W/t) k(t/W) = det ε = 34² − 14² = 960.

For W = t, k = √960 = 30.98; the numerical field solution gives 30.99. The two limits obey the same rule, since 34 × 28.24 = 960.

*Wide blocks.* Each side disturbs the field over a distance of order t, so the loss of capacitance stops growing once W is several times t. Spread over the whole width, it gives

k ≈ 34 − b t/W.

The numerical solutions at W/t = 4 and 8 give k = 33.2 and 33.6, both consistent with b = 3.3.

**A 6 nm capacitor film**

Take t = 6.0 nm, V = 0.6 V and a temperature of 358 K. The capacitance density is

C/A = ε₀ × 34/(6.0 nm) = 5.02 µF/cm².

The silicon dioxide thickness with the same capacitance density, for a permittivity of 3.9, is

3.9 × 6.0 nm/34 = 0.688 nm.

The field is 0.6 V/6.0 nm = 1.00 MV/cm, and the plate charge is 5.02 × 0.6 = 3.01 µC/cm².

These numbers are in the regime of zirconia-based memory capacitors. The permittivities 20 and 48 are rough values for the tetragonal phase. A real film may be polycrystalline, mixed with other oxides, or have imperfect interfaces, so the single tilted crystal is an idealization. Of the changes in capacitance estimated below, the one from an interface layer is the largest.

*Interface layer.* Add 0.5 nm of material with permittivity 10, keeping the zirconia at 6.0 nm. This layer stands for interfacial oxide and electrode screening together. Layers in series share the same D_z, so their voltages add:

k_stack = 6.5/(6.0/34 + 0.5/10) = 6.5/(0.1765 + 0.0500) = 28.7.

The capacitance density falls by 22 %, to 3.91 µF/cm². The apparent permittivity is close to 28.24, but for an unrelated reason: a measured value near 28 would not show that D is normal to the plates.

*Tilt and grains.* Writing θ = 45° + δ gives k = 34 + 14 sin 2δ, so k changes fastest with tilt at 45°. An error of 5° either way gives 31.6 or 36.4, a change of 7 %. Mirror columns 12 nm wide, twice the thickness, give 32.4, a loss of 4.8 %.

*Edges and temperature.* For a plate 10 µm wide with insulated sides, the edge law gives a loss of 3.3 × 6/10000 = 0.0020 in k, which is negligible; the field outside the film is not included. A rough temperature coefficient of 2 × 10⁻⁴ per K over 60 K changes k by 1.2 %.

*High field.* The field is about a quarter of a rough breakdown field of 4 MV/cm, and half of a rough field of 2 MV/cm at which such films may switch to a polar phase. The second ratio is the more serious for the linear model: near switching, one fixed tensor no longer describes the film.

*Leakage.* Take a barrier Φ = 1.7 eV and a tunnelling mass m = 0.3 electron masses, both rough. The emitter of electrons is the upper plate, which has the lower potential, and for this estimate z is measured from it. The applied voltage tilts the barrier, and the semiclassical transmission at the emitter's Fermi level is exp(−S), with

S = (2/ħ) ∫₀ᵗ √(2m(Φ − eVz/t)) dz
= [4t√(2m)/(3ħeV)] [Φ^(3/2) − (Φ − eV)^(3/2)] = 39.8.

Let E be the energy of the motion along z, measured from the emitter's Fermi level, and let the transmission depend on E alone. Then Φ is replaced by Φ − E, with any negative difference set to zero, which gives a transmission T(E). In free-electron plates the lateral motion has m_e/(πħ²) states per unit area and energy, counting both spins, and each filled lateral state supplies a current e dE/(2πħ) in the range dE. Summing the occupation over the lateral energy u gives

∫₀^∞ du/[1 + e^((E+u)/k_BT₀)] = k_BT₀ ln[1 + e^(−E/k_BT₀)].

The reverse flow has the same form with E replaced by E + eV. Subtracting it gives

J = (e m_e k_BT₀/(2π²ħ³)) ∫ T(E) ln{[1 + e^(−E/k_BT₀)]/[1 + e^(−(E+eV)/k_BT₀)]} dE,

where T₀ is the temperature. The result is about 6 × 10⁻¹⁰ A/cm², of which electrons passing over the barrier supply only 2 × 10⁻¹⁷ A/cm². If the voltage stayed at 0.6 V for 64 ms, the fraction of the charge lost would be

(6 × 10⁻¹⁰ × 0.064)/(3.01 × 10⁻⁶) ≈ 1 × 10⁻⁵.

This is a rough estimate for an ideal barrier. Two simplifications act in opposite directions. If lateral momentum is conserved and the barrier mass is 0.3 electron masses in every direction, lateral motion raises the effective barrier, and the current is 0.3 times as large. On the other hand, the exponential alone omits a prefactor, which is between 3 and 4 for free-electron plates with a band several electron-volts deep, provided the wave function and its slope divided by the mass are continuous at each interface. The value depends on that matching rule: if the slope itself is taken as continuous, the prefactor is of order 1. The uncertainty in Φ and m matters more, because both enter the exponent. The estimate also leaves out image-force lowering and conduction through traps, which can dominate in a real film, so it is not a prediction of device leakage. The numerical output lists the values used here.

Numbers as computed

```
TILTED FILM
Permittivity along c, perpendicular to c: 20, 48
Tensor at 45 deg: zz 34.00, xx 34.00, xz -14.00
Parallel-plate permittivity, field solver: 34.0000
Value if lateral displacement were zero: 28.24
Angle of displacement from normal: 22.4 deg
Average over random directions of c: 38.67
FINITE WIDTH OR MIRROR GRAINS (width/thickness)
Determinant of xz tensor: 960.0
Ratio 1: solver 30.99, exact 30.98
Ratio 0.5: 29.7; ratio 2: 32.4
Ratio 4: 33.2; ratio 8: 33.6
Edge coefficient b: 3.3
WORKED EXAMPLE
Thickness 6.0 nm, voltage 0.6 V, temperature 358 K
Capacitance density: 5.02 uF/cm2
Equivalent oxide thickness (SiO2 permittivity 3.9): 0.688 nm
Field: 1.00 MV/cm
Plate charge: 3.01 uC/cm2
NEGLECTED EFFECTS (rough inputs)
Permittivity at tilt 40, 50 deg: 31.6, 36.4
Mirror grains 12 nm wide: permittivity 32.4, change -4.8 %
Edges of 10 um plate: permittivity lower by 0.0020
Interface layer: 0.5 nm, permittivity 10
Capacitance density with layer: 3.91 uF/cm2, change -22 %
Apparent permittivity of whole stack: 28.7
Temperature coefficient: 2e-04 per K
Permittivity drift over 60 K: 1.2 %
Rough breakdown field: 4 MV/cm, fraction used 0.25
Rough polar switching field: 2 MV/cm, fraction used 0.50
Barrier 1.7 eV, tunnelling mass 0.3 m_e
Tunnelling exponent at Fermi level: 39.8
Intrinsic barrier current: 6e-10 A/cm2
Part of it passing over the barrier: 2e-17 A/cm2
Charge fraction lost in 64 ms: 1e-05
```
